# Half-bandwidth against site relaxation: which carrier can trap itself?

**Question.** A carrier in an oxide semiconductor can spread over the crystal as a band wave, or settle on one site and let the surrounding atoms relax. How much band energy does it give up by settling, and how does that energy scale with mass and site spacing? If relaxation around one site gains 1 eV, can it trap an electron of mass 0.3 or a hole of mass 5 on a simple-cubic lattice with spacing 0.33 nm?

**Answer.** Two energies compete: the kinetic energy cost of localization, set by the band, and the gain from relaxation, set by the lattice. The estimate needs both, measured from the same zero.

## The cost of sitting on one site

Take one orbital per site, with energy zero, and an amplitude $-t$ for hopping to each of the six nearest neighbours, $t>0$. Hole energies are counted downward from the valence band, so that for both carriers the favourable band edge is the lowest energy. Masses $m$ are in units of the free-electron mass $m_e$.

A Bloch wave has amplitude $e^{i\mathbf k\cdot\mathbf R}$ on site $\mathbf R$. The two neighbours along $x$ contribute $-t(e^{ik_xa}+e^{-ik_xa})=-2t\cos k_xa$, and likewise for $y$ and $z$. Hence

$$E(\mathbf k)=-2t(\cos k_xa+\cos k_ya+\cos k_za).$$

The band runs from $-6t$ to $+6t$, so its half-bandwidth is $B=6t$. A carrier on one site has mean hopping energy zero, because $H$ has no diagonal element there. Moving it from the band edge to one site therefore costs $0-(-6t)=B$. This is why the half-bandwidth, not the full width, enters the comparison.

The mass fixes $t$. Near $\mathbf k=0$, $\cos k_xa\simeq1-k_x^2a^2/2$, so

$$E\simeq-6t+ta^2k^2 .$$

Matching the second term to $\hbar^2k^2/(2mm_e)$ gives

$$t=\frac{\hbar^2}{2mm_ea^2},\qquad B=6t=\frac{3\hbar^2}{mm_ea^2}.$$

In Rydberg atomic units $\hbar^2/(2m_e)=1$, and this reads $B=6/(ma^2)$ Ry with $a$ in bohr.

The cost falls as $1/m$ at fixed spacing and as $1/a^2$ at fixed mass. The second statement compares two bands that have the same mass. It does not describe squeezing one crystal, where the hopping, and with it the mass, changes too.

For $a=0.33$ nm, $\hbar^2/(m_ea^2)=0.6997$ eV. The two costs are

$$B_e=\frac{3(0.6997)}{0.3}=7.00\ \text{eV},\qquad B_h=\frac{3(0.6997)}{5}=0.420\ \text{eV},$$

or 0.514 Ry and 0.031 Ry. The corresponding hoppings are 1.166 eV and 0.070 eV.

## The gain from relaxation

Let each site carry one classical harmonic distortion $Q_i$ with stiffness $\kappa$, pulled by a force $F$ in proportion to the occupation $n_i=|\psi_i|^2$. The energy of a site is

$$\frac{\kappa Q_i^2}{2}-FQ_in_i=\frac{\kappa}{2}\left(Q_i-\frac{Fn_i}{\kappa}\right)^2-\frac{F^2n_i^2}{2\kappa}.$$

The square vanishes at $Q_i=Fn_i/\kappa$, leaving $-E_rn_i^2$ with $E_r=F^2/(2\kappa)$. For a fully occupied site the carrier level drops by $FQ=F^2/\kappa=2E_r$, while the strain costs $E_r$. The 1 eV in the question is taken as the net gain $E_r$, not as the level drop.

The gain depends on concentration. Spread evenly over $N$ sites, the carrier gains $N\,E_r(1/N)^2=E_r/N$, which vanishes in a large crystal. The free carrier thus has energy $-B$. With $K=\langle H\rangle+B$, the kinetic energy above the band edge, the energy of any normalized state relative to the free carrier is

$$\Delta E=K-E_r\sum_in_i^2 .\tag{1}$$

## The hole

For a carrier on one site $K=B$ and $\sum_i n_i^2=1$, so $\Delta E=B-E_r$. The hole gives

$$\Delta E=0.420-1.000=-0.580\ \text{eV}.$$

One trial state below the free edge suffices, since the true minimum of (1) cannot lie higher than any trial value. Within this model $E_r>B$ therefore guarantees self-trapping, and the hole satisfies it with $E_r/B=2.38$.

The trapped hole still leaks a little onto its neighbours. Keep the distortion of the fully occupied site: the central level is at $-2E_r$ and the six neighbours are at zero. Second-order perturbation theory lowers the central level by

$$\frac{6t^2}{2E_r}=\frac{3t^2}{E_r}=\frac{B^2}{12E_r},$$

where the last step uses $t=B/6$. Adding the strain energy $E_r$ gives the small-polaron energy

$$E_{\rm pol}\simeq-2E_r+E_r-\frac{B^2}{12E_r}=-E_r-\frac{B^2}{12E_r}.\tag{2}$$

Readjusting the lattice to the slightly reduced central occupation matters at higher order, because the lattice was already at its minimum for full occupation. For the hole the leakage gain is $0.420^2/12=0.0147$ eV. A self-consistent solution on a periodic cluster of 343 sites gives $-1.0148$ eV, in agreement with $-1.0147$ eV from (2), and a central occupation of 0.992. The hole is a small polaron, and the one-site picture is a good one here.

## The electron

For the electron the one-site state lies $6.997-1.000=5.997$ eV above the free edge. That rules out one shape. A state spread over several sites costs less kinetic energy, so a proof that the electron stays free must cover every shape.

Let $\boldsymbol\theta=\mathbf ka$ and write the amplitude on site 0 as an average over the Brillouin zone,

$$\psi_0=\int\!\frac{d^3\theta}{(2\pi)^3}\,\varphi(\boldsymbol\theta),\qquad K=\int\!\frac{d^3\theta}{(2\pi)^3}\,w|\varphi|^2,$$

where $w=E+B=2t(3-\cos\theta_x-\cos\theta_y-\cos\theta_z)\ge0$. Split the first integrand as $\varphi=w^{-1/2}\,(w^{1/2}\varphi)$ and apply the Cauchy–Schwarz inequality:

$$n_0=|\psi_0|^2\le\left(\int\!\frac{d^3\theta}{(2\pi)^3}\frac1w\right)K=\frac{W}{B}K .$$

Since $B/(2t)=3$, the pure number $W$ is

$$W=3\int\!\frac{d^3\theta}{(2\pi)^3}\frac{1}{3-\cos\theta_x-\cos\theta_y-\cos\theta_z}=1.516 .$$

The integral is finite in three dimensions: near the origin the integrand grows as $1/\theta^2$, but the volume element supplies $\theta^2d\theta$. In one or two dimensions the integral diverges and this bound says nothing.

All sites are equivalent, so the inequality holds for each $n_i$. Because the occupations add up to one,

$$\sum_in_i^2\le n_{\max}\sum_in_i=n_{\max}\le\frac{W}{B}K .\tag{3}$$

Inserting (3) in (1) gives

$$\Delta E\ge K\left(1-\frac{WE_r}{B}\right).$$

A localized state has $K>0$. If $E_r<B/W=0.66B$, every localized state therefore lies above the free carrier. For the electron $E_r/B=0.143$ and the bracket is 0.78.

Could the electron still be caught in a metastable trap, above the free energy but held by its own distortion? In such a state the distortion $Q_i=Fn_i/\kappa$ produces a potential $-FQ_i=-2E_rn_i$, and the carrier must occupy a level $\varepsilon$ of this potential below the band edge; otherwise it is not held against escape into band waves. Taking the expectation value of its energy and using (3),

$$\varepsilon+B=K-2E_r\sum_in_i^2\ge K\left(1-\frac{2WE_r}{B}\right).$$

The factor 2 appears because the carrier level feels the full potential, without the strain energy. If $E_r<B/(2W)=0.33B$ the right side is positive, and no such level exists. The electron meets this stronger condition with a spare factor $B/(2WE_r)=2.31$. Its half-bandwidth could shrink from 7.0 to about 3.0 eV before the argument failed, with $E_r$ and the form of the band held fixed.

A self-consistent calculation for the electron, started from a distortion on one site of the 343-site cluster, agrees: the electron spreads until its largest occupation is $1/343$, the uniform value.

## Where the change occurs

The simple comparison of $E_r$ with $B$ is an estimate with a proved region on either side. Trapping is certain within the model for $E_r/B>1$ and excluded as the lowest state for $E_r/B<0.66$. To place the crossing, set (2) equal to $-B$ and let $x=E_r/B$:

$$x+\frac1{12x}=1\quad\Rightarrow\quad x^2-x+\frac1{12}=0 .$$

The larger root, on the strong-coupling side where (2) applies, is $x=\tfrac12(1+\sqrt{2/3})=0.908$. Following the self-consistent small polaron numerically gives a crossing at 0.901. Leakage onto the neighbours thus lowers the required relaxation energy by about 10% relative to the simple rule.

The rule can also be read as a critical mass. Setting $B=E_r$,

$$m_c=\frac{3\hbar^2}{m_ea^2E_r}=\frac{3(0.6997)}{1.00}=2.10 .$$

With the numerical crossing this becomes $0.901\times2.10\simeq1.9$. At this spacing and relaxation energy, a mass of 0.3 is well below the change and a mass of 5 well above it.

## What the estimate leaves out

**Longer hops.** A mass fixes the curvature at the band edge, not the width of the whole band. Add hopping $t'$ across the face diagonals, which contributes $-4t'(\cos\theta_x\cos\theta_y+\cos\theta_y\cos\theta_z+\cos\theta_z\cos\theta_x)$. At $\boldsymbol\theta=0$ this deepens the edge by $12t'$. Along $x$ it equals $-4t'(2\cos\theta_x+1)$, whose quadratic part is $+4t'\theta_x^2$. The mass therefore fixes $t+4t'$, while the depth is $6t+12t'$, and at fixed mass

$$\frac{B'}{B}=\frac{1+2t'/t}{1+4t'/t}.$$

For $t'/t=0.1$ this is 0.857. The costs become 6.0 eV and 0.36 eV. For $t'/t=-0.1$ the factor is 1.33, and the costs rise to 9.3 eV and 0.56 eV. In both cases the one-site comparison keeps its sign for both carriers.

**Anisotropy.** With different masses along the three axes, each direction contributes its own $2t_i=\hbar^2/(m_im_ea^2)$ to the depth, so $B=(\hbar^2/m_ea^2)\sum_i1/m_i$. Keep two hole masses at 5 and let the third be $m_l$. The cost reaches 1 eV when

$$0.6997\left(\frac25+\frac1{m_l}\right)=1,$$

which gives $m_l=0.97$. One light direction can thus remove the guarantee of trapping even if the other two are heavy. A single quoted "heavy" mass is not enough to judge a real valence band.

**Moving atoms.** The free carrier was given a rigid lattice. With quantum oscillators of energy $\hbar\omega$ and coupling $g\,n_i(b_i+b_i^\dagger)$, a carrier fixed on one site has

$$\hbar\omega b^\dagger b+g(b+b^\dagger)=\hbar\omega\left(b^\dagger+\frac g{\hbar\omega}\right)\left(b+\frac g{\hbar\omega}\right)-\frac{g^2}{\hbar\omega}.$$

So $E_r=g^2/(\hbar\omega)$, and the zero-point energy is unchanged. The band carrier also gains. The band-edge state mixes with states that contain one phonon and a carrier recoiled to an energy $w$ above the edge, with matrix element $g/\sqrt N$. Second-order perturbation theory gives a downward shift

$$\frac{g^2}{N}\sum_{\mathbf k}\frac1{w+\hbar\omega}=E_r\hbar\omega\,\frac1N\sum_{\mathbf k}\frac1{w+\hbar\omega}.$$

For a rough phonon energy of 0.05 eV this is 0.010 eV for the electron and 0.13 eV for the hole. The hole value is a rough size, since its coupling is not weak.

**Polar forces.** In an ionic crystal the carrier also polarizes distant ions. Let $\gamma=1/\epsilon_\infty-1/\epsilon_0$, where $\epsilon_\infty$ and $\epsilon_0$ are the fast and static dielectric constants, and let $C=e^2/(4\pi\varepsilon_{\rm vac})$. The ionic relaxation energy of a fixed point charge is $2\pi C\gamma/q^2$ per wavevector and unit volume. By the completed square above it also equals $|V_q|^2/(\hbar\omega)$, so $|V_q|^2=2\pi C\gamma\hbar\omega/q^2$. For a mobile carrier the denominator gains the recoil energy. With $d^3q=4\pi q^2dq$ the shift is

$$\int\!\frac{d^3q}{(2\pi)^3}\frac{|V_q|^2}{\hbar\omega+\hbar^2q^2/(2mm_e)}
=\frac{C\gamma\hbar\omega}{\pi}\int_0^\infty\!\frac{dq}{\hbar\omega+\hbar^2q^2/(2mm_e)} .$$

Using $\int_0^\infty dq/(A+Dq^2)=\pi/(2\sqrt{AD})$ and $1\ \text{Ry}=C^2m_e/(2\hbar^2)$, this becomes $\alpha\hbar\omega$ with $\alpha=\gamma\sqrt{m\,\text{Ry}/(\hbar\omega)}$. Rough constants $\epsilon_\infty=4$ and $\epsilon_0=9$ give $\alpha=1.25$ and a shift of 0.063 eV for the electron. This lowers the mobile electron, so it does not favour trapping. If the 1 eV is the whole relaxation gain, ionic part included, the one-site state stays about 6 eV too high. The proof for spread-out shapes covers on-site coupling only and does not carry over to polar forces.

For the hole $\alpha=5.1$, too large for second-order theory to be trusted, and the shift is 0.26 eV (0.24 eV if the cosine band over the Brillouin zone replaces the parabola). Subtracting both phonon shifts from the hole margin, while leaving the trapped energy at $-E_r$, leaves $0.580-0.131-0.256=0.193$ eV. The sign survives, but this is a rough estimate, not a bound, because second-order theory may misjudge both shifts at this coupling. The bookkeeping also leans against trapping: it treats the whole 1 eV as on-site coupling and gives the trapped hole no polar gain. With the same constants and the integral limited to the Brillouin zone, a charge fixed on one site gains about 0.74 eV from polar forces. If that is part of the 1 eV, only about 0.26 eV is on-site, the local shift shrinks in proportion, and the margin is about 0.3 eV.

**Temperature.** At low carrier density there is one trapped state and one band state per site for each spin. Their Boltzmann weights give

$$\frac{p_{\rm free}}{p_{\rm trapped}}=e^{-(E_r-B)/k_BT}\,\frac1N\sum_{\mathbf k}e^{-w/k_BT}.$$

At 300 K the lattice average is $5.45\times10^{-3}$, and the ratio is about $10^{-12}$. With the reduced margin of 0.193 eV it is about $3\times10^{-6}$. Trapping dominates in either case, but the free population is extremely sensitive to the margin. Changes of phonon entropy on trapping are left out.

**Disorder and field.** Suppose an amorphous film has one isolated site lowered by $D$. The argument for a bound level now gives $\varepsilon+B\ge K[1-W(D+2E_r)/B]$, so binding the electron requires at least

$$D=\frac BW-2E_r=4.61-2.00=2.61\ \text{eV}.$$

This is a lower bound, not the onset. Without relaxation the onset is $B/W=4.61$ eV, and relaxation can only lower it. Minimizing the full energy on an open cluster of $17^3$ sites puts the onset near 4.4 eV. The change is abrupt: about half of the electron then sits on the low site. Clusters of low sites can bind at smaller depths and are not covered. A field of 1 MV/cm changes the energy by 0.033 eV per spacing, little beside the hole's 0.580 eV. Over about 18 spacings, or 6 nm, the drop equals that margin, so escape by tunnelling becomes energetically possible, provided the lattice gives back its strain energy on the way. If the distortion stays frozen, the carrier starts from the level at $-2E_r$ and the distance is about 16 nm. The rate is not estimated here.

## Beside a real oxide

The parameters lie in the regime of In2O3, which has a light conduction band, a flat valence band derived mainly from oxygen, and nearest metal neighbours roughly 0.33 nm apart. The masses are round inputs, and the 1 eV is a supposition, not a property of In2O3. The answer for a real film depends on its own $E_r$: with the hole band used here and a rigid lattice for the free hole, trapping needs more than about $0.901\times0.420=0.38$ eV. The local phonon shift of the free hole raises this requirement to about 0.44 eV, and with quantum phonons the change there is a steep crossover rather than a sharp crossing. Polar forces lower the free hole by a further 0.24–0.26 eV, but with the rough constants above they also supply about 0.74 eV of gain to a hole on one site, so they must be counted on both sides of the comparison.

Real oxides do not have the single cosine band assumed here. A conduction band 14 eV wide would overlap higher bands, so 7 eV is an extrapolation from the edge mass; the spare factor 2.31 shows how much of it can be lost within the model. The valence band has several branches, and its holes live on oxygen sites. If their spacing were 0.30 nm at the same mass, $B_h$ would rise by $(0.33/0.30)^2=1.21$ to 0.51 eV, still below 1 eV. A light direction in the valence band would also raise $B_h$, as the estimate for anisotropy shows.

The remaining digits are in the numerical output below.

## Calculated quantities

```
Spacing: 0.33 nm
Site relaxation energy: 1.00 eV
hbar^2/(m_e a^2): 0.6997 eV
electron mass: 0.3 electron masses
electron hopping t: 1.1662 eV
electron half-bandwidth B: 6.997 eV
electron half-bandwidth converted: 0.5143 Ry
electron Er/B: 0.143 (no unit)
electron one-site energy minus edge: 5.997 eV
hole mass: 5.0 electron masses
hole hopping t: 0.0700 eV
hole half-bandwidth B: 0.420 eV
hole half-bandwidth converted: 0.0309 Ry
hole Er/B: 2.382 (no unit)
hole one-site energy minus edge: -0.580 eV
Critical isotropic mass for B = Er: 2.10 electron masses
Lattice constant W: 1.5164 (no unit)
No state below edge for Er/B under: 0.6595 (no unit)
No self-trapped state for Er/B under: 0.3297 (no unit)
Numerical trapping threshold Er/B: 0.901 (no unit)
Electron spare factor B/(2 W Er): 2.31
Hole polaron energy, self-consistent: -1.0148 eV
Hole residual-hopping gain, formula: 0.0147 eV
Hole occupation of central site: 0.9924 (no unit)
Electron peak occupation times 343 sites: 1.0000
Rough phonon energy: 0.050 eV
Rough dielectric constants: 4 fast, 9 static
electron local-phonon band shift: 0.0101 eV
electron polar coupling alpha: 1.25 (no unit)
electron polar band shift: 0.063 eV
hole local-phonon band shift: 0.1305 eV
hole polar coupling alpha: 5.12 (no unit)
hole polar band shift: 0.256 eV
Hole margin after both shifts: 0.193 eV
One light hole mass giving B = Er: 0.97 electron masses
Face-diagonal to nearest hopping ratio: 0.1 (no unit)
B factor from that hopping, fixed mass: 0.857 (no unit)
Temperature: 300 K; thermal energy: 0.0259 eV
Hole band weight per site: 5.45e-03 (no unit)
Free/trapped hole ratio, plain margin: 9.8e-13 (no unit)
Free/trapped hole ratio, reduced margin: 3.1e-06 (no unit)
Static one-site dip needed by electron: 2.61 eV
Energy drop per spacing at 1 MV/cm: 0.033 eV
```
